# Why AFQMC and FCIQMC Need No Localization of Nonlocal Core Potentials: a program that tests the result

```python
"""Orbital-space QMC has no localization error from a nonlocal core potential.

Model: two site orbitals L,R; one up and one down electron; hartree units.
h = h_local + v, with v = D |chi><chi| the nonlocal separable potential.
H = h x 1 + 1 x h + U (double occupancy), W = v x 1 + 1 x v.
Localization replaces W by the diagonal (W psi_T)/psi_T. AFQMC instead
applies exp(-tau h) to orbitals; FCIQMC samples matrix elements of H.
Both are tested against diagonalization, as is the localization error.
"""
import itertools
import numpy as np
from scipy.linalg import expm, block_diag
from scipy.constants import physical_constants

rng = np.random.default_rng(12345)
HARTREE_EV = physical_constants["Hartree energy in eV"][0]
hop, site_R, U, D = 0.2, 0.1, 0.2, 0.2
chi = np.array([0.96, 0.28])
h_local = np.array([[0.0, -hop], [-hop, site_R]])
v = D * np.outer(chi, chi)
h = h_local + v
one = np.eye(2)
double_occ = np.diag([1.0, 0.0, 0.0, 1.0])   # order LL, LR, RL, RR


def two_body_space(a):
    return np.kron(a, one) + np.kron(one, a)


def ground(matrix):
    e, c = np.linalg.eigh(matrix)
    vec = c[:, 0]
    return e[0], vec * np.sign(vec[np.argmax(abs(vec))])


def localize(Hmat, Wmat, psi):
    return Hmat - Wmat + np.diag((Wmat @ psi) / psi)


H = two_body_space(h) + U * double_occ
W = two_body_space(v)
E0, phi0 = ground(H)
assert np.all(phi0 > 0)

# --- Fock space: Hamiltonian and propagation of a determinant ---
sz, low = np.diag([1.0, -1.0]), np.array([[0.0, 1.0], [0.0, 0.0]])
ann = []
for k in range(4):                       # L up, R up, L down, R down
    op = np.eye(1)
    for m in range(4):
        op = np.kron(op, sz if m < k else low if m == k else one)
    ann.append(op)
cre = [a.T for a in ann]
h_spin = block_diag(h, h)
h_fock = sum(h_spin[p, q] * cre[p] @ ann[q]
             for p in range(4) for q in range(4))
num = [cre[p] @ ann[p] for p in range(4)]
H_fock = h_fock + U * (num[0] @ num[2] + num[1] @ num[3])
vac = np.eye(16)[0]
configs = np.array([cre[i] @ cre[2 + j] @ vac
                    for i in range(2) for j in range(2)]).T
assert np.allclose(configs.T @ H_fock @ configs, H, atol=1e-13)


def determinant(orbs):
    make = [sum(orbs[p, k] * cre[p] for p in range(4)) for k in range(2)]
    return make[0] @ make[1] @ vac


orbs = rng.normal(size=(4, 2))           # orbitals that mix spin
left = expm(-0.7 * h_fock) @ determinant(orbs)
right = determinant(expm(-0.7 * h_spin) @ orbs)
thouless_dev = np.max(abs(left - right))
assert thouless_dev < 1e-12

# --- localization error: sign, bounds, quadratic law ---
tau = 0.2
kernel_LR = expm(-tau * v)[0, 1]
kernel_formula = -(1 - np.exp(-tau * D)) * chi[0] * chi[1]
assert kernel_LR < 0 and abs(kernel_LR - kernel_formula) < 1e-13
core_orb = ground(h)[1]
poor_orb = np.array([0.8, 0.6])
jastrow = 0.3
trial_core = np.kron(core_orb, core_orb)
trial_poor = np.kron(poor_orb, poor_orb)
trial_corr = trial_core * np.exp(-jastrow * np.diag(double_occ))
loc_E = []
for psi in (trial_core, trial_poor, trial_corr):
    H_loc = localize(H, W, psi)
    e_loc, phi_loc = ground(H_loc)
    diff = H_loc - H
    test_vec = rng.normal(size=4)
    squares = sum(W[i, j] * (test_vec[i] * np.sqrt(psi[j] / psi[i])
                             - test_vec[j] * np.sqrt(psi[i] / psi[j]))**2
                  for i in range(4) for j in range(i))
    assert abs(test_vec @ diff @ test_vec - squares) < 1e-12
    lower, upper = phi_loc @ diff @ phi_loc, phi0 @ diff @ phi0
    assert 0 < lower <= e_loc - E0 + 1e-13
    assert e_loc - E0 <= upper + 1e-13
    loc_E.append(e_loc)
    if psi is trial_core:
        bounds_core = (lower, upper)
assert loc_E[2] < min(loc_E[:2])
assert abs(ground(localize(H, W, phi0))[0] - E0) < 1e-13
distort = np.array([1.0, 0.0, 0.0, -1.0])
quad = [ground(localize(H, W, phi0 * np.exp(eps * distort)))[0] - E0
        for eps in (0.02, 0.01)]
quad_ratio = quad[0] / quad[1]
assert 3.8 < quad_ratio < 4.2

h_att = h_local - v                      # sign of D reversed
H_att = two_body_space(h_att) + U * double_occ
E_att = ground(H_att)[0]
orb_att = ground(h_att)[1]
E_att_loc = ground(localize(H_att, -W, np.kron(orb_att, orb_att)))[0]
assert E_att_loc < E_att - 1e-6

# --- AFQMC: all field paths, Trotter law, then random sampling ---


def trotter_step(dt):
    half = expm(-0.5 * dt * two_body_space(h))
    return half @ expm(-dt * U * double_occ) @ half


half_h = expm(-0.5 * tau * h)
gamma = np.arccosh(np.exp(0.5 * tau * U))
damp = np.exp(-0.5 * tau * U)
assert np.all(half_h > 0)                # overlaps remain positive
fields = list(itertools.product((-1, 1), repeat=2))
n_slices = 4
path_sum = np.zeros(4)
for path in itertools.product(fields, repeat=n_slices):
    up, dn = poor_orb.copy(), core_orb.copy()
    for x in path:
        f = np.exp(gamma * np.array(x))
        up = half_h @ (damp * f * (half_h @ up))
        dn = half_h @ (damp / f * (half_h @ dn))
    path_sum += np.kron(up, dn)
path_sum /= len(fields)**n_slices
direct = np.linalg.matrix_power(trotter_step(tau), n_slices) @ np.kron(
    poor_orb, core_orb)
path_dev = np.max(abs(path_sum - direct))
assert path_dev < 1e-12

trotter_err = []
for dt in (2 * tau, tau):
    top = np.linalg.eigvalsh(trotter_step(dt))[-1]
    trotter_err.append(-np.log(top) / dt - E0)
trotter_ratio = trotter_err[0] / trotter_err[1]
assert 3.7 < trotter_ratio < 4.3


def afqmc(g, n_walk=2000, burn=200, n_block=40, block=120):
    up = np.tile(core_orb / (core_orb @ g), (n_walk, 1))
    dn = up.copy()
    energies = []
    gh = g @ h
    for step in range(burn + n_block * block):
        f = np.exp(gamma * (2 * rng.integers(0, 2, (n_walk, 2)) - 1))
        up = ((up @ half_h) * f * damp) @ half_h
        dn = ((dn @ half_h) / f * damp) @ half_h
        ou, od = up @ g, dn @ g
        weight = ou * od
        assert weight.min() > 0
        local = (up @ gh) / ou + (dn @ gh) / od
        local += U * ((up * dn) @ g**2) / weight
        if step >= burn:
            energies.append(weight @ local / weight.sum())
        cumulative = np.cumsum(weight)
        comb = (np.arange(n_walk) + rng.random()) / n_walk
        pick = np.searchsorted(cumulative, comb * cumulative[-1])
        pick = np.minimum(pick, n_walk - 1)
        up, dn = up[pick] / ou[pick, None], dn[pick] / od[pick, None]
    means = np.array(energies).reshape(n_block, block).mean(axis=1)
    return means.mean(), means.std(ddof=1) / np.sqrt(n_block)


phi_tau = np.linalg.eigh(trotter_step(tau))[1][:, -1]
af_results = []
for g, e_loc in ((core_orb, loc_E[0]), (poor_orb, loc_E[1])):
    psi = np.kron(g, g)
    mixed = (psi @ H @ phi_tau) / (psi @ phi_tau)
    mean, err = afqmc(g)
    assert abs(mean - mixed) < 5 * err
    assert abs(mean - E0) < 5 * err + abs(mixed - E0)
    assert e_loc - E0 > 10 * err
    af_results.append((mean, err, mixed))

# --- FCIQMC in eigenorbitals of the local one-body part ---
rot = np.linalg.eigh(h_local)[1]
rot = rot * np.sign(rot[0])
h_rot, v_rot = rot.T @ h @ rot, rot.T @ v @ rot
assert abs(h_rot[0, 1] - v_rot[0, 1]) < 1e-13
pair_rot = np.kron(rot, rot)
H_rot = pair_rot.T @ H @ pair_rot
sign_product = H_rot[0, 1] * H_rot[1, 2] * H_rot[2, 0]
assert sign_product > 0                  # signs cannot be gauged away
diagonal = np.diag(np.diag(H_rot))
E_unsigned = ground(diagonal - abs(H_rot - diagonal))[0]
assert E_unsigned < E0 - 1e-4
dt_fci = 0.5
others = [[i for i in range(4) if i != j] for j in range(4)]
spawn_p = 3 * dt_fci * abs(H_rot)
assert max(spawn_p[i, j] for j in range(4) for i in others[j]) < 1
sgn = np.sign(H_rot).astype(int)


def fciqmc_step(c, shift):
    new = list(c)
    for j in range(4):
        n = abs(c[j])
        if n == 0:
            continue
        s = 1 if c[j] > 0 else -1
        attempts = rng.multinomial(n, [1 / 3] * 3)
        for i, m in zip(others[j], attempts):
            new[i] -= s * int(sgn[i, j]) * int(rng.binomial(m, spawn_p[i, j]))
        death = dt_fci * (H_rot[j, j] - shift)
        change = int(rng.binomial(n, abs(death)))
        new[j] -= s * change if death > 0 else -s * change
    return new


start = [1000, -400, 300, 200]
trials = np.array([fciqmc_step(start, 0.1) for _ in range(4000)])
expected = np.array(start) - dt_fci * (H_rot - 0.1 * np.eye(4)) @ start
step_err = trials.std(axis=0, ddof=1) / np.sqrt(len(trials))
step_dev = np.max(abs(trials.mean(axis=0) - expected) / step_err)
assert step_dev < 5

target = 50000
walkers = [target, 0, 0, 0]
burn, n_block, block = 1000, 40, 500
record = []
for step in range(burn + n_block * block):
    population = sum(abs(n) for n in walkers)
    shift = H_rot[0, 0] - 0.05 * np.log(population / target)
    walkers = fciqmc_step(walkers, shift)
    if step >= burn:
        record.append(walkers)
record = np.array(record, dtype=float)
numer, denom = record @ H_rot[0], record[:, 0]
E_fci = numer.mean() / denom.mean()
block_E = (numer.reshape(n_block, block).mean(axis=1)
           / denom.reshape(n_block, block).mean(axis=1))
err_fci = block_E.std(ddof=1) / np.sqrt(n_block)
assert abs(E_fci - E0) < 5 * err_fci
assert loc_E[0] - E0 > 10 * err_fci
mean_pop = abs(record).sum(axis=1).mean()

# --- numbers for the text ---
print(f"hopping, R site energy, U, D: {hop}, {site_R}, {U}, {D} hartree")
print(f"projector chi (L, R): {chi[0]}, {chi[1]}")
print(f"v_LL, v_LR, v_RR: {v[0,0]:.5f}, {v[0,1]:.5f}, {v[1,1]:.5f} hartree")
print(f"h_LL, h_LR, h_RR: {h[0,0]:.5f}, {h[0,1]:.5f}, {h[1,1]:.5f} hartree")
print("exact amplitudes LL, LR, RL, RR:", np.round(phi0, 5))
print(f"exact energy: {E0:.6f} hartree")
print(f"AFQMC time step: {tau} 1/hartree")
print(f"<L|exp(-tau v)|R>: {kernel_LR:.6f}")
print(f"core orbital (L, R): {core_orb[0]:.5f}, {core_orb[1]:.5f}")
print(f"poor orbital (L, R): {poor_orb[0]}, {poor_orb[1]}")
print(f"double-occupancy exponent of correlated trial: {jastrow}")
for name, e in zip(("core", "poor", "correlated"), loc_E):
    print(f"localized energy, {name} trial: {e:.6f} hartree;"
          f" error {1000*(e-E0):.4f} millihartree")
print(f"core-trial localization error: {(loc_E[0]-E0)*HARTREE_EV:.4f} eV")
print(f"bounds on core-trial error: {1000*bounds_core[0]:.4f},"
      f" {1000*bounds_core[1]:.4f} millihartree")
print(f"error ratio when trial distortion 0.02 is halved: {quad_ratio:.3f}")
print(f"D reversed: exact {E_att:.6f}, localized {E_att_loc:.6f} hartree")
print(f"D reversed: error {1000*(E_att_loc-E_att):.4f} millihartree")
print(f"determinant propagation, largest deviation: {thouless_dev:.1e}")
print(f"field paths enumerated: {len(fields)**n_slices}")
print(f"field-path average, largest deviation: {path_dev:.1e}")
print(f"Trotter energy error at tau 0.4, 0.2: {1e6*trotter_err[0]:.3f},"
      f" {1e6*trotter_err[1]:.3f} microhartree")
print(f"Trotter error ratio: {trotter_ratio:.3f}")
for name, (mean, err, mixed) in zip(("core", "poor"), af_results):
    print(f"AFQMC, {name} trial: {mean:.6f} +/- {err:.6f} hartree")
    print(f"  noise-free mixed energy at this tau: {mixed:.6f} hartree")
print(f"rotated v_12 = h_12: {v_rot[0,1]:.6f} hartree")
print(f"rotated H(11,12), H(12,21), H(12,22): {H_rot[0,1]:.6f},"
      f" {H_rot[1,2]:.6f}, {H_rot[1,3]:.6f} hartree")
print(f"energy with all off-diagonals made negative: {E_unsigned:.6f} hartree")
print(f"FCIQMC time step: {dt_fci} 1/hartree")
print(f"FCIQMC mean walker number: {mean_pop:.0f}")
print(f"one-step mean, largest deviation: {step_dev:.2f} standard errors")
print(f"FCIQMC energy: {E_fci:.6f} +/- {err_fci:.6f} hartree")
print("OK")
```

It prints:

```
hopping, R site energy, U, D: 0.2, 0.1, 0.2, 0.2 hartree
projector chi (L, R): 0.96, 0.28
v_LL, v_LR, v_RR: 0.18432, 0.05376, 0.01568 hartree
h_LL, h_LR, h_RR: 0.18432, -0.14624, 0.11568 hartree
exact amplitudes LL, LR, RL, RR: [0.34545 0.56887 0.56887 0.48315]
exact energy: 0.086991 hartree
AFQMC time step: 0.2 1/hartree
<L|exp(-tau v)|R>: -0.010540
core orbital (L, R): 0.62110, 0.78373
poor orbital (L, R): 0.8, 0.6
double-occupancy exponent of correlated trial: 0.3
localized energy, core trial: 0.091615 hartree; error 4.6240 millihartree
localized energy, poor trial: 0.098662 hartree; error 11.6707 millihartree
localized energy, correlated trial: 0.087210 hartree; error 0.2192 millihartree
core-trial localization error: 0.1258 eV
bounds on core-trial error: 3.4424, 6.1992 millihartree
error ratio when trial distortion 0.02 is halved: 4.001
D reversed: exact -0.563919, localized -0.567064 hartree
D reversed: error -3.1449 millihartree
determinant propagation, largest deviation: 2.2e-16
field paths enumerated: 256
field-path average, largest deviation: 7.8e-16
Trotter energy error at tau 0.4, 0.2: -73.445, -18.377 microhartree
Trotter error ratio: 3.997
AFQMC, core trial: 0.087010 +/- 0.000025 hartree
  noise-free mixed energy at this tau: 0.087002 hartree
AFQMC, poor trial: 0.087015 +/- 0.000023 hartree
  noise-free mixed energy at this tau: 0.087006 hartree
rotated v_12 = h_12: 0.068764 hartree
rotated H(11,12), H(12,21), H(12,22): 0.092293, 0.094118, 0.045234 hartree
energy with all off-diagonals made negative: 0.045496 hartree
FCIQMC time step: 0.5 1/hartree
FCIQMC mean walker number: 140794
one-step mean, largest deviation: 1.59 standard errors
FCIQMC energy: 0.086993 +/- 0.000004 hartree
OK
```
